# Remaining trapping time of a carrier with waiting-time exponent one half: test program

```python
# RESULT UNDER TEST
# A carrier alternates between trapped stays and short free flights. Each
# capture draws a new trap independently of earlier ones; returns to a trap
# just left, which fixed traps in a film allow, are not modelled. If the
# survival function of a stay falls as time**(-1/2), a carrier observed at
# late time t stays in its present trap until 2t with probability 1/2.
# More generally, until (1+c)t: (2/pi)*arcsin(1/sqrt(1+c)).
# SYMBOLS
# E0: tail slope (eV); kT: thermal energy (eV); alpha = kT/E0: exponent
# NU: release prefactor (1/s); TAU: mean free time (s); t: observation time
# Depths have density exp(-E/E0)/E0; release rate is NU*exp(-E/kT).
# All material parameters are rough values for holes in a-Si:H.
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import exprel

KB = k / e
E0 = 0.050
NU = 1e12
TAU = 1e-12
T_HALF = E0 / (2 * KB)
T_OBS = 1e-7
TAIL_DENSITY = 5e19      # cm^-3
DEFECT_DENSITY = 5e15    # cm^-3
DEFECT_DEPTH = 0.60      # eV
HOLE_DENSITY = 1e14      # cm^-3
LOC_LENGTH = 0.5e-7      # cm, amplitude decays as exp(-r/LOC_LENGTH)
FIELD = 1e4              # V/cm
MOBILITY = 1.0           # cm^2/(V s), free holes
FILM = 1e-4              # cm


def evolve(t, temp=T_HALF, nu=NU, tau=TAU, defect=0.0,
           depth_max=20.0, double_half=False):
    """Diagonalize the master equation; the carrier starts free at time 0.
    Returns free population, trap populations, release rates, captures."""
    dx = 0.05
    x = np.arange(dx / 2, depth_max, dx)     # depth in units of E0
    share = np.exp(-x)
    share /= share.sum()
    rate = nu * np.exp(-x * E0 / (KB * temp))
    if double_half:
        rate[::2] *= 2
    if defect > 0:
        share = np.append(share, defect)
        rate = np.append(rate, nu * np.exp(-DEFECT_DEPTH / (KB * temp)))
    capture = share / tau
    sym = np.diag(np.concatenate(([-capture.sum()], -rate)))
    sym[0, 1:] = sym[1:, 0] = np.sqrt(capture * rate)
    lam, vec = eigh(sym / nu)
    lam = np.minimum(lam, 0) * nu
    z = vec @ (np.exp(lam * t) * vec[0])
    pop = z * np.sqrt(np.concatenate(([1.0], capture / rate)))
    assert abs(pop.sum() - 1) < 1e-6         # carrier is conserved
    captures = capture.sum() * np.sum(vec[0]**2 * t * exprel(lam * t))
    return pop[0], pop[1:], rate, captures


def stay(t, c=1.0, conditional=True, **options):
    """Probability of no release between t and (1+c)t."""
    free, traps, rate, _ = evolve(t, **options)
    joint = np.sum(traps * np.exp(-rate * c * t))
    return joint / (1 - free) if conditional else joint


# Tail of the survival function, by quadrature over trap depth
def survival(t):
    edge = 0.5 * np.log(NU * t)
    return quad(lambda x: np.exp(-x - NU * t * np.exp(-2 * x)), 0, 60,
                points=[edge, edge + 3], epsabs=1e-13, limit=300)[0]


surv1, surv2 = survival(T_OBS), survival(2 * T_OBS)
tail1 = np.sqrt(np.pi) / 2 / np.sqrt(NU * T_OBS)
assert abs(surv1 / tail1 - 1) < 1e-6
never_released = surv2 / surv1
assert abs(never_released - 1 / np.sqrt(2)) < 1e-6

# Limiting integral; the weight option handles the root singularity at zero
limit_integral = quad(lambda x: 1 / (np.pi * np.sqrt(2 - x)), 0, 1,
                      weight='alg', wvar=(-0.5, 0))[0]
assert abs(limit_integral - 0.5) < 1e-9

# Master equation against the limiting law and the capture-count law
ratios = [0.1, 1.0, 9.0]
joint = [stay(T_OBS, c, conditional=False) for c in ratios]
law = [2 / np.pi * np.arcsin(1 / np.sqrt(1 + c)) for c in ratios]
assert np.max(np.abs(np.array(joint) - law)) < 1e-3
free, traps, rate, captures = evolve(T_OBS)
captures2 = evolve(2 * T_OBS)[3]
count_law = 2 * np.sqrt(T_OBS) / (np.pi * tail1 * np.sqrt(T_OBS))
assert abs(captures / count_law - 1) < 0.01
main = stay(T_OBS)
assert abs(main - 0.5) < 2e-3
early_times = [1e-11, 1e-10, 1e-9, 1e-8]
early = [stay(t) for t in early_times]

# Longer free flights: their effect must fade as the square root of time
slow = stay(T_OBS, conditional=False, tau=10 * TAU)
slow_late = stay(100 * T_OBS, conditional=False, tau=10 * TAU)
fade = (slow - 0.5) / (slow_late - 0.5)
assert 8 < fade < 12

# A different waiting-time law on a lattice: survival (n+1)**(-1/2)
n_big = 6000
surv = (np.arange(2 * n_big + 1) + 1.0)**-0.5
prob = surv[:-1] - surv[1:]
renew = np.zeros(n_big + 1)
renew[0] = 1
for n in range(1, n_big + 1):
    renew[n] = prob[:n] @ renew[:n][::-1]


def lattice_stay(n):
    return renew[:n + 1] @ surv[n:2 * n + 1][::-1]


lat_small, lat_big = lattice_stay(n_big // 4), lattice_stay(n_big)
lat_limit = 2 * lat_big - lat_small          # removes the 1/sqrt(n) term
assert 1.8 < (lat_small - 0.5) / (lat_big - 0.5) < 2.2
assert abs(lat_limit - 0.5) < 5e-4

# Release prefactor must drop out, also when only half the traps change
double_all = stay(T_OBS, nu=2 * NU)
double_some = stay(T_OBS, double_half=True)
assert abs(double_all - main) < 3e-3
assert abs(double_some - main) < 3e-3

# Temperature, deep defects and finite tail depth
cold, hot = stay(T_OBS, temp=270.0), stay(T_OBS, temp=330.0)
assert cold > main > hot
defect_ratio = DEFECT_DENSITY / TAIL_DENSITY
with_defects = stay(T_OBS, defect=defect_ratio)
defect_bound = defect_ratio * captures2
assert abs(with_defects - main) < defect_bound
cut_tail = stay(T_OBS, depth_max=10.0)

# One shallower neighbour: effective release rate rises at most twofold
rng = np.random.default_rng(4)
gain = []
for _ in range(2000):
    deep = rng.uniform(1, 12)                # depths in units of kT
    shallow = rng.uniform(0, deep)
    back = np.exp(-rng.uniform(0, 12))
    up = back * np.exp(shallow - deep)
    out_deep, out_shallow = np.exp(-deep), np.exp(-shallow)
    gen = np.array([[out_deep + up, -up], [-back, out_shallow + back]])
    gain.append(1 / (np.linalg.solve(gen, np.ones(2))[0] * out_deep))
assert min(gain) > 1 - 1e-6 and max(gain) < 2 + 1e-6

# Sizes of tunnelling, filling, field, drift and diffusion
kt = KB * T_HALF
depth_obs = kt * np.log(NU * T_OBS)
deeper = TAIL_DENSITY * np.exp(-depth_obs / E0)
near_shallow = TAIL_DENSITY * 4 * np.pi / 3 * quad(
    lambda x: np.exp(-x) * (LOC_LENGTH * x * E0 / (2 * kt))**3,
    0, depth_obs / E0)[0]
reach = LOC_LENGTH * np.log(2 * NU * T_OBS) / 2
near_deep = deeper * 4 * np.pi / 3 * reach**3
filling = HOLE_DENSITY / deeper
field_drop = FIELD * LOC_LENGTH
drift = MOBILITY * FIELD * TAU * captures2
spread = np.sqrt(2 * MOBILITY * kt * TAU * captures2)
assert drift < 0.1 * FILM and spread < 0.1 * FILM

print(f"Tail slope E0: {E0*1e3:.1f} meV")
print(f"Temperature for exponent 1/2: {T_HALF:.1f} K")
print(f"Thermal energy kT: {kt*1e3:.2f} meV")
print(f"Release prefactor: {NU:.1e} 1/s")
print(f"Mean free time: {TAU*1e12:.1f} ps")
print(f"Observation time t: {T_OBS*1e6:.2f} us")
print(f"Survival of one stay to t: {surv1:.6f}")
print(f"Survival of one stay to 2t: {surv2:.6f}")
print(f"Stay to 2t if never released since 0: {never_released:.4f}")
print(f"Limiting integral for 2t: {limit_integral:.6f}")
for c, a, b in zip(ratios, joint, law):
    print(f"Stay until {1+c:.1f} t: master eq. {a:.5f}, law {b:.5f}")
print(f"Mean captures by t: {captures:.1f}, law {count_law:.1f}")
print(f"Mean captures by 2t: {captures2:.1f}")
print(f"Probability of being free at t: {free:.2e}")
print(f"MAIN: stay from t to 2t, given trapped: {main:.5f}")
for t, p in zip(early_times, early):
    print(f"Same, observed at {t*1e9:.2f} ns: {p:.5f}")
print(f"Lattice law, n = {n_big//4}: {lat_small:.5f}")
print(f"Lattice law, n = {n_big}: {lat_big:.5f}")
print(f"Lattice law, extrapolated: {lat_limit:.5f}")
print(f"Free time 10 ps, trapped and staying, at t: {slow:.5f}")
print(f"Free time 10 ps, same, at 100 t: {slow_late:.5f}")
print(f"All release rates doubled: {double_all:.5f}")
print(f"Half the traps with doubled rates: {double_some:.5f}")
print(f"At 270 K (exponent {KB*270/E0:.3f}): {cold:.4f}")
print(f"At 330 K (exponent {KB*330/E0:.3f}): {hot:.4f}")
print(f"Tail density: {TAIL_DENSITY:.1e} cm^-3")
print(f"Deep defects: {DEFECT_DENSITY:.1e} cm^-3, {DEFECT_DEPTH:.2f} eV")
print(f"With deep defects: {with_defects:.5f}")
print(f"Bound on defect effect: {defect_bound:.4f}")
print(f"Tail cut at {10*E0:.2f} eV: {cut_tail:.5f}")
print(f"Depth released by about t: {depth_obs*1e3:.0f} meV")
print(f"Tail states deeper than that: {deeper:.2e} cm^-3")
print(f"Hole density: {HOLE_DENSITY:.1e} cm^-3; filling {filling:.1e}")
print(f"Localization length: {LOC_LENGTH*1e7:.2f} nm")
print(f"Shallower neighbours with fast hop: {near_shallow:.3f} per trap at the depth released by about t")
print(f"Largest release gain in pair test: {max(gain):.3f}")
print(f"Deeper neighbours within reach by 2t: {near_deep:.4f} per trap at the depth released by about t")
print(f"Field: {FIELD*1e-6:.3f} MV/cm")
print(f"Field drop over localization length: {field_drop*1e3:.2f} meV")
print(f"Free-hole mobility: {MOBILITY:.1f} cm2/Vs")
print(f"Mean drift by 2t: {drift*1e7:.1f} nm")
print(f"Diffusive spread by 2t: {spread*1e7:.1f} nm")
print(f"Film thickness: {FILM*1e7:.0f} nm")
print("finished without a failed check")
```

Running it gives:

```
Tail slope E0: 50.0 meV
Temperature for exponent 1/2: 290.1 K
Thermal energy kT: 25.00 meV
Release prefactor: 1.0e+12 1/s
Mean free time: 1.0 ps
Observation time t: 0.10 us
Survival of one stay to t: 0.002802
Survival of one stay to 2t: 0.001982
Stay to 2t if never released since 0: 0.7071
Limiting integral for 2t: 0.500000
Stay until 1.1 t: master eq. 0.80502, law 0.80502
Stay until 2.0 t: master eq. 0.50000, law 0.50000
Stay until 10.0 t: master eq. 0.20483, law 0.20483
Mean captures by t: 227.1, law 227.2
Mean captures by 2t: 321.2
Probability of being free at t: 1.14e-03
MAIN: stay from t to 2t, given trapped: 0.50057
Same, observed at 0.01 ns: 0.56486
Same, observed at 0.10 ns: 0.51865
Same, observed at 1.00 ns: 0.50574
Same, observed at 10.00 ns: 0.50180
Lattice law, n = 1500: 0.50850
Lattice law, n = 6000: 0.50425
Lattice law, extrapolated: 0.49999
Free time 10 ps, trapped and staying, at t: 0.49283
Free time 10 ps, same, at 100 t: 0.49928
All release rates doubled: 0.50024
Half the traps with doubled rates: 0.50044
At 270 K (exponent 0.465): 0.5407
At 330 K (exponent 0.569): 0.4215
Tail density: 5.0e+19 cm^-3
Deep defects: 5.0e+15 cm^-3, 0.60 eV
With deep defects: 0.51361
Bound on defect effect: 0.0321
Tail cut at 0.50 eV: 0.49448
Depth released by about t: 288 meV
Tail states deeper than that: 1.58e+17 cm^-3
Hole density: 1.0e+14 cm^-3; filling 6.3e-04
Localization length: 0.50 nm
Shallower neighbours with fast hop: 0.130 per trap at the depth released by about t
Largest release gain in pair test: 1.991
Deeper neighbours within reach by 2t: 0.0188 per trap at the depth released by about t
Field: 0.010 MV/cm
Field drop over localization length: 0.50 meV
Free-hole mobility: 1.0 cm2/Vs
Mean drift by 2t: 32.1 nm
Diffusive spread by 2t: 40.1 nm
Film thickness: 1000 nm
finished without a failed check
```
